# Vertical Tetragonal-Rhombohedral Boundary in a Quartic Landau Model of Cubic Ferroelectrics

## 1. The boundary and its derivation

### Result

Consider a cubic ferroelectric with composition $x$, temperature $T$ and polarization components $P_1,P_2,P_3$ along the cubic axes. Its free-energy density is

$$
f=\alpha(T,x)\sum_i P_i^2+\alpha_{11}(x)\sum_i P_i^4+\alpha_{12}(x)\left(P_1^2P_2^2+P_2^2P_3^2+P_3^2P_1^2\right).
$$

The quartic coefficients depend on composition but not on temperature. Define

$$
K(x)=\alpha_{12}(x)-2\alpha_{11}(x).
$$

Wherever $\alpha<0$, the stable phase is tetragonal (T) if $K>0$ and rhombohedral (R) if $K<0$. If $K$ changes sign at an isolated composition $x^*$, the boundary between the two phases is the line

$$
K(x^*)=0 ,
$$

at every temperature for which $\alpha(T,x^*)<0$. Temperature does not appear in this condition, so the line is strictly vertical in a diagram with composition across and temperature upward. The form of $\alpha(T,x)$ does not matter.

To implement the result, find the sign changes of $K(x)$, draw a vertical line at each, and end each line where $\alpha(T,x^*)=0$. If $K$ has no sign change, the model has no T-R boundary. If it has several, there are several vertical lines.

### Assumptions and conventions

The theory is mean-field: $P$ is uniform and fluctuations are left out. There is no electric field and no stress. The composition is frozen, which means that the atoms cannot diffuse to form regions of different $x$.

The quartic coefficients are those of a stress-free crystal. They already contain the effect of the strain that accompanies polarization. The elastic energy is quadratic in strain, and its coupling to polarization is linear in strain and quadratic in $P$. Minimizing over strain therefore gives a strain quadratic in $P$, and putting it back gives an energy quartic in $P$. This energy has cubic symmetry and can be absorbed in $\alpha_{11}$ and $\alpha_{12}$. The assumption of temperature-independent quartic coefficients thus covers the elastic and coupling constants too.

The energy must rise at large $P$ in every direction. This requires

$$
\alpha_{11}>0,\qquad \alpha_{11}+\alpha_{12}>0,
$$

as shown below. If either condition fails, higher-order terms are needed and the result does not apply.

Prefactors differ between parameter sets. If the energy is written as

$$
f=\frac{a}{2}\sum_iP_i^2+\frac{b_1}{4}\sum_iP_i^4+\frac{b_2}{2}\sum_{i<j}P_i^2P_j^2,
$$

then $\alpha_{11}=b_1/4$ and $\alpha_{12}=b_2/2$. Hence $K=b_2/2-b_1/2$, and the boundary condition becomes $b_1=b_2$. Coefficients should be converted before $K$ is evaluated.

### Separating magnitude from direction

Write $P_i=Pn_i$, where $P\ge 0$ and $n_1^2+n_2^2+n_3^2=1$. Define the direction function

$$
g=n_1^2n_2^2+n_2^2n_3^2+n_3^2n_1^2 .
$$

Squaring the normalization condition gives

$$
1=\left(\sum_i n_i^2\right)^2=\sum_i n_i^4+2g,
\qquad\text{so}\qquad \sum_i n_i^4=1-2g .
$$

The quartic energy is therefore $P^4[\alpha_{11}(1-2g)+\alpha_{12}g]$. Collecting the terms in $g$ gives

$$
f=\alpha P^2+B P^4,\qquad B=\alpha_{11}+Kg .
$$

The quadratic term is isotropic. All the anisotropy sits in the product $Kg$.

The range of $g$ follows from $g=(1-\sum_i n_i^4)/2$. Each $n_i^2$ lies between 0 and 1, so $\sum_i n_i^4\le\sum_i n_i^2=1$ and $g\ge0$. Equality requires each $n_i^2$ to be 0 or 1, which is a cube axis. For the upper limit, expand a sum of squares:

$$
0\le\sum_i\left(n_i^2-\tfrac13\right)^2
=\sum_i n_i^4-\tfrac23+\tfrac13
=\sum_i n_i^4-\tfrac13 .
$$

Hence $g\le(1-1/3)/2=1/3$, with equality when all $n_i^2=1/3$, which is a body diagonal. The tetragonal directions have $g=0$ and the rhombohedral directions have $g=1/3$. The orthorhombic (O) directions, along face diagonals, have two squares equal to $1/2$ and $g=1/4$.

Since $B$ is linear in $g$, it lies between its end values

$$
B_T=\alpha_{11},\qquad
B_R=\alpha_{11}+\frac{\alpha_{12}-2\alpha_{11}}{3}=\frac{\alpha_{11}+\alpha_{12}}{3}.
$$

Both are positive under the conditions stated above, so $B>0$ in every direction.

### The stable phase

At fixed direction, treat $P^2$ as the variable. The condition for a minimum is

$$
\frac{\partial f}{\partial(P^2)}=\alpha+2BP^2=0,
\qquad P^2=-\frac{\alpha}{2B}.
$$

For $\alpha<0$ this is positive, and it is a minimum because the second derivative $2B$ is positive. Putting it back gives

$$
f_{\min}=-\frac{\alpha^2}{2B}+B\frac{\alpha^2}{4B^2}
=-\frac{\alpha^2}{4B}.
$$

The lowest energy over all polarizations is found by minimizing first over magnitude and then over direction. The second step asks for the smallest $B$. The factor $\alpha^2$ is common to all directions, so temperature changes the depth of every minimum in the same proportion and cannot change their order.

For $K>0$, $B$ is smallest at $g=0$, and the phase is T. For $K<0$, it is smallest at $g=1/3$, and the phase is R. The sign change of $K$ is the boundary. This completes the proof.

At $K=0$ the energy is $\alpha P^2+\alpha_{11}P^4$, and all directions are degenerate. As $\alpha\to0^-$ the equilibrium $P$ goes continuously to zero, so the vertical line ends at a point where the cubic, T and R phases meet.

### What verticality requires

Temperature-independent quartic coefficients are sufficient, but they are not necessary. Suppose that $K$ depends on $x$ and $T$. The argument above still holds at each temperature, and the boundary is $K(x,T)=0$. Moving along it leaves $K$ unchanged:

$$
\frac{\partial K}{\partial x}dx+\frac{\partial K}{\partial T}dT=0,
\qquad
\frac{dx}{dT}=-\frac{\partial K/\partial T}{\partial K/\partial x},
$$

provided that $\partial K/\partial x\ne0$. The line is vertical if the zero of $K$ stays at the same composition. For example, both quartic coefficients may carry a common positive factor that depends on temperature. This factor multiplies $K$ and leaves its zero in place.

### Stationary states and local stability

The lowest energy settles the phase diagram. Switching and hysteresis also depend on whether the competing phase is a local minimum. The first derivatives are

$$
\frac{\partial f}{\partial P_i}
=2P_i\left[\alpha+2\alpha_{11}P_i^2+\alpha_{12}(P^2-P_i^2)\right]
=2P_i\left[\alpha+\alpha_{12}P^2-KP_i^2\right].
$$

At a stationary point, the bracket vanishes for each nonzero component. Subtracting the brackets of two such components gives $K(P_i^2-P_j^2)=0$. For $K\ne0$, all nonzero components therefore have equal magnitude. If there are $m$ of them, their common square $u$ obeys

$$
\alpha+\left[2\alpha_{11}+(m-1)\alpha_{12}\right]u=0 .
$$

The square bracket equals $2mB$ at the corresponding $g$, so it is positive and $u$ exists for $\alpha<0$. Counting positions and signs gives 1 cubic, 6 tetragonal, 12 orthorhombic and 8 rhombohedral points, 27 in all.

The second derivatives are

$$
f_{ii}=2\alpha+12\alpha_{11}P_i^2+2\alpha_{12}(P^2-P_i^2),
\qquad f_{ij}=4\alpha_{12}P_iP_j\quad(i\ne j).
$$

At the cubic point all three curvatures equal $2\alpha<0$, so it is a maximum.

For the T state, take $(0,0,p)$ with $p^2=-\alpha/(2\alpha_{11})$. The mixed derivatives vanish. The longitudinal curvature is $2\alpha+12\alpha_{11}p^2=-4\alpha$. Both transverse curvatures are

$$
2\alpha+2\alpha_{12}p^2
=\frac{\alpha(2\alpha_{11}-\alpha_{12})}{\alpha_{11}}
=-\frac{\alpha K}{\alpha_{11}} .
$$

For the R state, take $(r,r,r)$ with $r^2=-\alpha/[2(\alpha_{11}+\alpha_{12})]$. Substituting $2\alpha=-4(\alpha_{11}+\alpha_{12})r^2$ gives $f_{ii}=8\alpha_{11}r^2$, while $f_{ij}=4\alpha_{12}r^2$. The curvature along $(1,1,1)$ is $f_{ii}+2f_{ij}=8(\alpha_{11}+\alpha_{12})r^2=-4\alpha$. Both transverse curvatures are

$$
f_{ii}-f_{ij}=-4Kr^2=\frac{2\alpha K}{\alpha_{11}+\alpha_{12}} .
$$

For the O state, take $(q,q,0)$ with $q^2=-\alpha/(2\alpha_{11}+\alpha_{12})$, so that $2\alpha=-(4\alpha_{11}+2\alpha_{12})q^2$. Then $f_{11}=8\alpha_{11}q^2$ and $f_{12}=4\alpha_{12}q^2$. The two transverse curvatures are

$$
f_{11}-f_{12}=-4Kq^2,\qquad
f_{33}=2\alpha+4\alpha_{12}q^2=2Kq^2 .
$$

They have opposite signs, so O is a saddle for either sign of $K$.

Since $\alpha<0$, T is a local minimum for $K>0$ and R for $K<0$. One loses its stability at the composition where the other gains it. The uniform model therefore has no range of coexistence and no hysteresis between T and R.

### Energy, entropy and the kink in composition

The energies of the two phases are

$$
f_T=-\frac{\alpha^2}{4\alpha_{11}},\qquad
f_R=-\frac{3\alpha^2}{4(\alpha_{11}+\alpha_{12})}.
$$

Their ratio $f_R/f_T=3\alpha_{11}/(\alpha_{11}+\alpha_{12})$ does not depend on temperature. Their difference, over a common denominator, is

$$
\Delta=f_R-f_T
=\frac{\alpha^2}{4}\,\frac{\alpha_{11}+\alpha_{12}-3\alpha_{11}}{\alpha_{11}(\alpha_{11}+\alpha_{12})}
=\frac{\alpha^2K}{4\alpha_{11}(\alpha_{11}+\alpha_{12})}.
$$

Near the boundary, $\alpha_{11}+\alpha_{12}\approx3\alpha_{11}$ and $P^4\approx\alpha^2/(4\alpha_{11}^2)$, so to first order in $K$

$$
\Delta\approx\frac{KP^4}{3}.
$$

The entropy density is $S=-\partial f/\partial T$. Hence

$$
S_T-S_R=\frac{\partial\Delta}{\partial T}
=\frac{\alpha\,(\partial\alpha/\partial T)\,K}{2\alpha_{11}(\alpha_{11}+\alpha_{12})},
$$

which vanishes at $K=0$. This is the thermodynamic meaning of the vertical line. Along any line of equal energy, $\Delta=0$, so

$$
\frac{dx}{dT}=-\frac{\partial\Delta/\partial T}{\partial\Delta/\partial x}.
$$

The numerator is the entropy jump. A vertical boundary with $\partial\Delta/\partial x\ne0$ has no entropy jump and no latent heat. The magnitude of $P$ is also continuous there, because $B_T=B_R$. The direction changes from a cube axis to a body diagonal.

The lower envelope of the two energies has a kink at $x^*$. If $K'=dK/dx>0$, the stable phase changes from R to T as $x$ increases, and the slope of the envelope changes by $-\partial\Delta/\partial x=-J$, where $J=K'P^4/3$. Compare a uniform crystal at $x^*$ with an equal mixture of $x^*+h$ and $x^*-h$. The kink lowers the energy of the mixture by $hJ/2$, while any smooth composition energy changes it by an amount of order $h^2$. For small $h$ the mixture wins if interface energy is neglected. The diagram therefore refers to frozen composition, not to a crystal in which the atoms have reached diffusive equilibrium.

## 2. Worked example and limits of the result

### Quantities carried over

The coefficients $\alpha$, $\alpha_{11}$ and $\alpha_{12}$ multiply the quadratic, axial quartic and mixed quartic terms of the free energy. $K=\alpha_{12}-2\alpha_{11}$, $K'$ is its slope in $x$, and $x^*$ is its zero. T and R denote the tetragonal and rhombohedral phases. For a direction $n$, $g=\sum_{i<j}n_i^2n_j^2$, which is 0 for T and $1/3$ for R. The results needed are

$$
P^2=-\frac{\alpha}{2(\alpha_{11}+Kg)},\qquad
\Delta=f_R-f_T\approx\frac{KP^4}{3},\qquad
f_{11}^{(T)}=-\frac{\alpha K}{\alpha_{11}},
$$

where the last is the transverse curvature of the T state. The boundary of the quartic model is $K(x^*)=0$.

### Parameters

Let $x$ be the titanium fraction in lead zirconate titanate, and let $d=x-0.5$. The following round values are rough choices for the regime near its T-R boundary. They are not a fit.

$$
T_c=(660+250d)\ \mathrm{K},\qquad
\alpha=A_0(T-T_c),\qquad A_0=\frac{1}{2\varepsilon_0C},
$$

$$
\alpha_{11}=(1.0-2.0d)\times10^8,\qquad
\alpha_{12}=(2.2+11d)\times10^8,
$$

with the quartic coefficients in $\mathrm{J\,m^5/C^4}$. The Curie constant is $C=4.0\times10^5$ K. The factor 2 in $A_0$ comes from the convention for $\alpha$: above $T_c$, a small field $E$ gives $2\alpha P=E$, so the susceptibility is $P/(\varepsilon_0E)=1/(2\varepsilon_0\alpha)=C/(T-T_c)$. Numerically, $A_0=1.412\times10^5\ \mathrm{J\,m/(C^2\,K)}$.

### Position of the boundary

The combination that matters is

$$
K=\left[2.2-2.0+(11+4)d\right]\times10^8
=(0.2+15d)\times10^8\ \mathrm{J\,m^5/C^4}.
$$

Its zero is at $d=-0.2/15=-0.0133$, so

$$
x^*=0.4867 .
$$

Here $K'=1.5\times10^9\ \mathrm{J\,m^5/C^4}$ per unit $x$. The T phase lies on the titanium-rich side, where $K>0$.

The same composition results from minimizing $f$ numerically over all three components. A quasi-Newton method was started near a cube axis, a face diagonal and a body diagonal, and the lowest minimum was kept. Bisection in $x$ then placed the change of phase at 0.4867 at 50, 300, 450 and 600 K.

The linear law for $\alpha$ can be replaced by one that flattens at low temperature,

$$
\alpha=A_0T_s\left[\coth(T_s/T)-\coth(T_s/T_c)\right],\qquad T_s=100\ \mathrm{K}.
$$

The numerical boundary is then again at 0.4867, at both 20 and 300 K. The polarization depends on the law for $\alpha$, but the boundary does not.

At $x^*$ the Curie temperature is 656.7 K. At 300 K,

$$
\alpha=1.412\times10^5\,(300-656.7)=-5.04\times10^7\ \mathrm{J\,m/C^2},
$$

$$
P=\sqrt{\frac{5.04\times10^7}{2\times1.027\times10^8}}
=0.495\ \mathrm{C/m^2}=49.5\ \mathrm{\mu C/cm^2}.
$$

This magnitude is common to T and R at the boundary. Their nearest axes are $54.7^\circ$ apart.

### Energies on the two sides

The phase energies, in $\mathrm{MJ/m^3}$, are:

| $x$ | $T$ (K) | $f_T$ | $f_R$ | $f_R/f_T$ |
|---|---:|---:|---:|---:|
| 0.46 | 300 | -5.65 | -6.45 | 1.141 |
| 0.46 | 600 | -0.115 | -0.132 | 1.141 |
| 0.52 | 300 | -6.91 | -5.89 | 0.852 |
| 0.52 | 600 | -0.219 | -0.187 | 0.852 |

At $x=0.46$, for example, $\alpha_{11}=1.08\times10^8$ and $\alpha_{12}=1.76\times10^8$, so the ratio is $3\times1.08/(1.08+1.76)=1.141$. Heating from 300 to 600 K reduces both energies by a factor of 49, because $T_c-T$ falls from 350 to 50 K and enters squared. Their order does not change.

At the boundary and 300 K, $\Delta$ grows with composition at the rate

$$
\frac{K'P^4}{3}=\frac{1.5\times10^9\times(0.2452)^2}{3}
=30.1\ \mathrm{MJ/m^3}\ \text{per unit }x.
$$

One hundredth in composition thus separates the phases by about $0.30\ \mathrm{MJ/m^3}$.

### Soft rotation and its numerical consequence

A small field $E$ perpendicular to the polarization of the T state produces a transverse component $E/f_{11}^{(T)}$. The transverse susceptibility is therefore

$$
\chi_\perp=\frac{1}{\varepsilon_0f_{11}^{(T)}}
=\frac{\alpha_{11}}{\varepsilon_0(-\alpha)K}.
$$

It diverges at $x^*$ in this model, because rotation of $P$ costs no energy there. At $x^*+0.02$ and 300 K, $K=3.0\times10^7$, and the formula gives $\chi_\perp\approx7300$.

The same softness affects numerical work. The ratio of transverse to longitudinal curvature in the T state is

$$
\frac{-\alpha K/\alpha_{11}}{-4\alpha}=\frac{K}{4\alpha_{11}},
$$

which tends to zero at the boundary. A loosely converged minimizer can then stop at an arbitrary direction. In the quartic model it is safer to use the sign of $K$. With extra terms, one can compare the energies minimized along the two symmetry directions, provided that no other phase is lower.

The boundary is also sensitive to errors in the coefficients, because $K$ is a difference of larger numbers. To first order, $\delta x^*=-(\delta\alpha_{12}-2\delta\alpha_{11})/K'$. An error of 1 % in $\alpha_{12}$ alone moves it by about 0.0014.

### Sixth-order terms tilt the line

The next terms allowed by cubic symmetry are

$$
f_6=\alpha_{111}\sum_iP_i^6+\alpha_{112}\sum_iP_i^4(P^2-P_i^2)+\alpha_{123}P_1^2P_2^2P_3^2 .
$$

Let $s_i=n_i^2$, so that $\sum_i s_i=1$, and let $h=s_1s_2s_3$. The product $(\sum_i s_i)g$ contains each term $s_i^2s_j$ once and $h$ three times. Hence

$$
\sum_i s_i^2(1-s_i)=g-3h .
$$

Since $\sum_i s_i^2=1-2g$, it follows that

$$
\sum_i s_i^3=(1-2g)-(g-3h)=1-3g+3h .
$$

Collecting terms gives

$$
f_6=P^6(\alpha_{111}+Gg+Hh),
$$

$$
G=\alpha_{112}-3\alpha_{111},\qquad
H=3\alpha_{111}-3\alpha_{112}+\alpha_{123}.
$$

For T, $g=h=0$. For R, $g=1/3$ and $h=1/27$. To first order in $f_6$, the energies may be compared at the unperturbed $P$, because $f$ is stationary there and a small change of $P$ matters only at second order. Equality of the two energies requires

$$
\frac{KP^4}{3}+P^6\left(\frac G3+\frac H{27}\right)=0,
\qquad
\delta x=-\frac{(G+H/9)P^2}{K'} .
$$

Since $P^2$ depends on temperature, the boundary tilts unless $G+H/9=0$. The shift vanishes as $P\to0$, so the end of the line at the Curie temperature stays at $x^*$.

Take the rough values $\alpha_{111}=1.3\times10^8$, $\alpha_{112}=6.0\times10^8$ and $\alpha_{123}=-3.0\times10^9\ \mathrm{J\,m^9/C^6}$. Then $G=2.1\times10^8$, $H=-4.41\times10^9$ and $G+H/9=-2.8\times10^8$. At 300 K the first-order shift is

$$
\delta x=\frac{2.8\times10^8\times0.2452}{1.5\times10^9}=+0.046 .
$$

Numerical minimization of the full energy along the T and R directions, followed by root finding in $x$, gives:

| $T$ (K) | boundary $x$ | shift from $x^*$ |
|---:|---:|---:|
| 300 | 0.524 | +0.037 |
| 450 | 0.510 | +0.023 |
| 600 | 0.494 | +0.007 |

The first-order estimate at 300 K is too large because the sixth-order terms reduce $P$. At the shifted boundary, $P$ is 44.1 $\mathrm{\mu C/cm^2}$ in T and 45.4 in R, so $P^2\approx0.20\ \mathrm{C^2/m^4}$. Putting this value in the same formula gives 0.037.

The sign of $H$ bears on whether T and R still meet directly. Let $a=s_1s_2$, $b=s_2s_3$ and $c=s_3s_1$. Then $g=a+b+c$ and $ab+bc+ca=h$, so

$$
g^2-3h=\tfrac12\left[(a-b)^2+(b-c)^2+(c-a)^2\right]\ge0 .
$$

For $H<0$, the anisotropy energy at fixed $P$ therefore satisfies

$$
P^4\left[(K+GP^2)g+HP^2h\right]\ge
P^4\left[(K+GP^2)g-\tfrac13|H|P^2g^2\right].
$$

The right side is concave in $g$, so its minimum is at $g=0$ or $g=1/3$. There the two sides are equal, so the lowest state is T or R. For $H>0$, compare the energies at a common $P$, which is correct to first order in $f_6$. The T-R line then has $K+GP^2=-HP^2/9<0$, and the orthorhombic direction, with $g=1/4$ and $h=0$, lies below both phases and separates them. This conclusion can fail when $H$ is positive but much smaller than $G^2P^2/\alpha_{11}$. The differences in $P$ between the phases then matter at second order, and T and R can still meet directly.

In the example $H<0$, and the T-R transition has an entropy jump. At 300 K, numerical differentiation of the energy difference gives $S_T-S_R=1.7\ \mathrm{kJ/(m^3\,K)}$ and a latent heat of $0.52\ \mathrm{MJ/m^3}$. T has the higher entropy, so the boundary moves toward titanium on cooling. Its local slope is $-0.0086$ in $x$ per 100 K.

### Drift of a quartic coefficient

If $\alpha_{12}$ changes by $\delta\alpha_{12}$ with $\alpha_{11}$ held fixed, the boundary condition is $K(x)+\delta\alpha_{12}=0$. To first order, $\delta x=-\delta\alpha_{12}/K'$. At $x^*$, $\alpha_{12}=2\alpha_{11}=2.05\times10^8$, so a rise of 10 % gives

$$
\delta x=-\frac{0.205\times10^8}{1.5\times10^9}=-0.014 .
$$

Multiplying $\alpha_{12}(x)$ by 1.1 at all compositions also raises its slope, and the full shift is $-0.013$. If such a rise occurs between two temperatures, the boundary moves by this amount between them.

### Stress along the polar axis

Let a uniaxial stress $\sigma$, positive in tension, act along axis 3. Electrostriction adds

$$
f_\sigma=-\sigma\left[Q_{11}P_3^2+Q_{12}(P_1^2+P_2^2)\right].
$$

The quadratic coefficients become $\alpha_3=\alpha-\sigma Q_{11}$ along the axis and $\alpha_1=\alpha-\sigma Q_{12}$ across it. For polarization along axis 3, $\alpha_3=-2\alpha_{11}P^2$. With $\alpha_1=\alpha_3+\sigma(Q_{11}-Q_{12})$, the transverse curvature is

$$
2\alpha_1+2\alpha_{12}P^2
=2\left[\sigma(Q_{11}-Q_{12})+KP^2\right].
$$

It vanishes at

$$
K=-\frac{\sigma(Q_{11}-Q_{12})}{P^2}.
$$

To see what happens beyond this edge, let $t=P_1^2+P_2^2$ and minimize over $P_3^2$. This gives $P_3^2=-(\alpha_3+\alpha_{12}t)/(2\alpha_{11})$ and

$$
f=-\frac{(\alpha_3+\alpha_{12}t)^2}{4\alpha_{11}}+\alpha_1t+\alpha_{11}t^2+KP_1^2P_2^2 .
$$

For $K<0$, the last term is lowest at $P_1^2=P_2^2=t/2$. With $\alpha_{12}=2\alpha_{11}+K$, the coefficient of $t^2$ is then

$$
\alpha_{11}+\frac K4-\frac{(2\alpha_{11}+K)^2}{4\alpha_{11}}
=-\frac K4\left(3+\frac K{\alpha_{11}}\right).
$$

It is positive, because $3\alpha_{11}+K=\alpha_{11}+\alpha_{12}>0$. The transverse component therefore grows continuously from zero, and the polarization tilts toward a body diagonal.

Take $\sigma=20$ MPa, $Q_{11}=0.09$ and $Q_{12}=-0.04\ \mathrm{m^4/C^2}$. Solving the edge condition numerically, with $P^2$ evaluated under stress, gives $x=0.480$ at 300 K and $x=0.439$ at 600 K. The shifts are $-0.007$ and $-0.048$. The same stress has a larger effect near the Curie temperature because $P^2$ is smaller there. Under this tension the tetragonal edge is thus not vertical, even though the quartic coefficients are constant. Compression needs a separate treatment, because it favours polarization perpendicular to axis 3.

### Thermal energy

At $x^*+0.01$ and 300 K, $\Delta=0.302\ \mathrm{MJ/m^3}$. The volume in which this difference equals $k_BT$ is

$$
V=\frac{4.14\times10^{-21}\ \mathrm{J}}{3.02\times10^5\ \mathrm{J/m^3}}
=13.7\ \mathrm{nm^3},
$$

a cube of edge 2.4 nm. This estimate omits the gradient energy that ties such a region to its surroundings. The volume belongs to this composition only: near $x^*$ it varies roughly as $1/|x-x^*|$, because $\Delta$ is proportional to $K$. It shows how small a free region must be for the thermal energy to match the difference between the phases, and it does not predict a shift of the line.

### Comparison with lead zirconate titanate

The real material has a steep boundary near a titanium fraction of roughly 0.48 at room temperature, with the tetragonal phase on the titanium-rich side. The model's $x^*$ is close to this only because its quartic parameters were chosen so. With the sixth-order terms included, $x^*$ marks only the end of the line at the Curie temperature, and the 300 K boundary lies at 0.524, where $K>0$. The condition $K=0$ therefore need not locate the room-temperature boundary of a real crystal. The model polarization is that of a single domain, and a poled ceramic usually shows less. The value $\chi_\perp\approx7300$ is well above the rough thousand typical of undoped ceramics, and it describes one direction in one domain of the quartic model. With the sixth-order terms, R is the stable phase at that composition and 300 K. The transverse curvature of T becomes $2\alpha+2\alpha_{12}P^2+2\alpha_{112}P^4=2P^2(K+GP^2)$, which stays positive at the shifted boundary and gives $\chi_\perp\approx3000$ there instead of a divergence. Real devices contain domains, composition fluctuations and internal stress, and their energy has higher-order terms. For the parameters used here, the sixth-order terms move the 300 K boundary by $+0.037$, and 20 MPa of tension moves the tetragonal edge of the quartic model by $-0.007$. Oxygen-octahedron tilts and the monoclinic phase reported near the boundary are also outside the model. For a stress-free crystal with the parameters used here, a vertical line is a fair guide to the stable phase when the composition margin exceeds the sixth-order shift over the temperatures of use. Under stress this rule is not enough, because the polarization beyond the tetragonal edge need not lie along a body diagonal. The energy must then be minimized over all directions with stress and sixth-order terms together, since their separate shifts do not simply add. At 300 K and 20 MPa the two together put the tetragonal edge at 0.508, whereas adding the separate shifts gives 0.517. For a real device the margin should come from a measured phase diagram, and properties such as $\chi_\perp$ still vary with temperature at fixed composition.

Numbers in the example were calculated in double precision.
